Heterolytic and homolytic metal–ligand bond energies: one cycle, two derivations

Breaking one Al–H bond of alane, AlH₃, into the radicals AlH₂• and H• costs 3.65 eV in the calculation described below. Breaking the same bond into the ions AlH₂⁺ and H⁻ costs 9.94 eV. The starting molecule is the same and the nuclei are divided in the same way, yet the two costs differ by 6.29 eV. The difference is fixed by two properties of the separated fragments and does not depend on the bond at all.

**Definitions**

Let M be the metal fragment, including the ligands it keeps, and let L be the departing ligand. The molecule ML is neutral and closed-shell. The bonding pair can be shared out in two ways:

ML → M• + L•  (homolytic)

ML → M⁺ + L⁻  (heterolytic)

Write E(X) for the energy of an isolated species X in the gas phase, in its lowest electronic state and at its own relaxed geometry. Relaxed means at the local minimum in which the species keeps its bonds, even if rearranging or breaking it up further would lower the energy. The dissociation energies are

D_hom = E(M•) + E(L•) − E(ML)

D_het = E(M⁺) + E(L⁻) − E(ML)

In both, the products are infinitely far apart and at rest. The ionisation energy of the metal fragment and the electron affinity of the ligand radical are

IE = E(M⁺) − E(M•)

EA = E(L•) − E(L⁻)

The zero of energy for a free electron is an electron at rest at infinity. With this sign convention EA is positive when the anion lies below the radical. Both quantities are adiabatic, because each species has its own relaxed geometry.

The energies may all be electronic, or all include zero-point vibration, but the two kinds must not be mixed. The numbers here are electronic. The result to be derived is

D_het = D_hom + IE − EA

**First derivation: a route through a free electron**

Energy is a state function, so the cost of going from ML to M⁺ + L⁻ is the same by any route. Take three steps.

Step 1 breaks the bond into radicals:

ML → M• + L•,  cost D_hom

Step 2 removes an electron from the metal radical:

M• → M⁺ + e⁻,  cost E(M⁺) + 0 − E(M•) = IE

Step 3 gives that electron to the ligand radical:

L• + e⁻ → L⁻,  cost E(L⁻) − E(L•) − 0 = −EA

The minus sign in step 3 arises because EA is defined as the energy released on attachment, whereas every step here is counted as energy supplied.

Now add the three reactions. M•, L• and e⁻ each appear once as a product and once as a reactant, so they cancel and leave ML → M⁺ + L⁻. The costs add to

D_het = D_hom + IE − EA

Substituting the definitions shows the same cancellation in the energies:

D_hom + IE − EA
= [E(M•) + E(L•) − E(ML)] + [E(M⁺) − E(M•)] − [E(L•) − E(L⁻)]
= E(M⁺) + E(L⁻) − E(ML)
= D_het

The argument carries over to enthalpies at a temperature T. Let H(e⁻) be the enthalpy assigned to the free electron. Ionisation then costs H(M⁺) + H(e⁻) − H(M•), and attachment costs H(L⁻) − H(L•) − H(e⁻). In the sum H(e⁻) cancels, whatever value was assigned to it. It fails to cancel if one convention is used for ionisation and another for attachment.

**The numbers for alane**

The bond lengths and the AlH₂ angle were found by minimising the Hartree–Fock energy in the cc-pVDZ basis, with a quasi-Newton search. AlH₃ is planar with bonds of 1.585 Å. The radical AlH₂ is bent, with bonds of 1.597 Å and an angle of 118.5°. The cation AlH₂⁺ is linear, with bonds of 1.545 Å.

At these geometries the energies were computed by coupled-cluster theory with single, double and perturbative triple excitations, CCSD(T), in the aug-cc-pVDZ basis. The 1s, 2s and 2p electrons of aluminium were left uncorrelated. In hartree:

E(AlH₃) = −243.739879
E(AlH₂•) = −243.106502
E(AlH₂⁺) = −242.850642
E(H•) = −0.499334
E(H⁻) = −0.524029

One hartree is 27.2114 eV, so

D_hom = −243.106502 − 0.499334 + 243.739879 = 0.134043 hartree = 3.647 eV

IE = −242.850642 + 243.106502 = 0.255860 hartree = 6.962 eV

EA = −0.499334 + 0.524029 = 0.024695 hartree = 0.672 eV

The cycle gives

D_het = 0.134043 + 0.255860 − 0.024695 = 0.365208 hartree = 9.938 eV

In molar units the homolytic energy is 352 kJ/mol and the heterolytic energy is 959 kJ/mol. Ionising AlH₂ costs 6.96 eV, slightly more than the whole difference of 6.29 eV. The hydrogen atom repays about a tenth of that price when it accepts the electron.

These are values of a model. Zero-point energy, correlation of the aluminium core, relativity and the remaining basis-set error are left out. The geometries are Hartree–Fock minima, not CCSD(T) minima.

**Second derivation: moving the electron between distant fragments**

The first route uses a free electron, which never appears in the overall reaction. A second route keeps all electrons on the fragments and treats M and L as one system whose parts are a large distance R apart.

When the fragments are far apart their electron clouds do not overlap appreciably. The Hamiltonian then separates into a part for M, a part for L, and the Coulomb interaction V between them. Without V, the energy is the sum of the two fragment energies. What remains is to find the leading part of V.

Let the charges q_a of M sit at positions **a** measured from a centre in M, and the charges q_b of L at positions **b** measured from a centre in L. The centres are separated by R along the unit vector **n**. With k = 1/(4πε₀),

V = k Σ q_a q_b / |R**n** + **b** − **a**|

For R much larger than the fragments,

1/|R**n** + **b** − **a**| = 1/R − **n**·(**b** − **a**)/R² + terms of order 1/R³

The first term gives k Q_M Q_L/R, where Q_M and Q_L are the total charges. For the radicals both charges are zero. For the ions Q_M = +e and Q_L = −e, so the leading interaction is −C/R with C = ke². The energies of the neutral pair and the ion pair are therefore

E_n(R) = E(M•) + E(L•) + w_n(R)

E_i(R) = E(M⁺) + E(L⁻) − C/R + w_i(R)

Here w_n and w_i collect everything else: dipole and higher multipole terms, and the polarisation of each fragment by the other. Both vanish as R grows, and w_i does so faster than 1/R.

The route again has three legs. First, pull the molecule apart into radicals at distance R:

E_n(R) − E(ML) = D_hom + w_n(R)

Second, move one electron from M to L at this distance and let both fragments relax:

E_i(R) − E_n(R)
= [E(M⁺) − E(M•)] − [E(L•) − E(L⁻)] − C/R + w_i(R) − w_n(R)
= IE − EA − C/R + w_i(R) − w_n(R)

Third, pull the ions apart from R to infinity, against their attraction:

E_i(∞) − E_i(R) = C/R − w_i(R)

In the sum C/R cancels between the second and third legs, w_n between the first and second, and w_i between the second and third:

D_het = D_hom + IE − EA

The intermediate distance has dropped out, as it must for a state function. The second leg also shows what the difference between the two bond energies means: it is the cost of moving one electron from M to L when the two are too far apart to attract each other noticeably.

**The route at finite distance**

This route can be followed numerically by treating AlH₂ and H as one system. The calculation used unrestricted Hartree–Fock theory in the aug-cc-pVDZ basis, with the hydrogen placed on the line through Al perpendicular to the AlH₂ plane. The iteration began from the orbitals of the separate fragments, and at each cycle the orbitals most like them were filled, so that the chosen charge pattern was kept. AlH₂ was bent in the neutral pair and linear in the ion pair.

At R = 50 Å the neutral pair lies 2.8987 eV above AlH₃ and the ion pair 9.6639 eV above it. The electron transfer at this distance costs

9.6639 − 2.8987 = 6.7652 eV

The attraction C/R between the ions is 0.2880 eV. Pulling them apart returns the full difference:

6.7652 + 0.2880 = 7.0532 eV

At 100 Å the ion pair lies at 9.8079 eV and the attraction is 0.1440 eV, half as large. The neutral pair has not moved, and the difference is again

9.8079 − 2.8987 + 0.1440 = 7.0532 eV

Separate Hartree–Fock calculations on the fragments give IE = 6.712 eV and EA = −0.342 eV, hence IE − EA = 7.054 eV, the same within rounding. An ion pair 50 Å apart is thus still almost 0.3 eV short of the heterolytic limit, while the radicals have reached theirs to the digits shown.

**When heterolysis costs more**

Subtracting D_hom from the result gives

D_het − D_hom = IE − EA

The energy of ML has disappeared. With the fragment energies held fixed, lowering E(ML) would raise both dissociation energies equally and leave their difference unchanged. Heterolysis costs more in the gas phase if IE > EA, and less if IE < EA. For alane, IE − EA = 6.29 eV, so the radicals are strongly favoured.

Attraction lowers the ion pair at shorter distances. If w_n and w_i are neglected, it falls to the energy of the separated radicals when

C/R = IE − EA

From the attraction at 50 Å, C = 0.2880 × 50 = 14.40 eV Å. With the CCSD(T) difference,

R = 14.40/6.290 = 2.3 Å

This is about 1.4 times the bond length, a distance at which the clouds overlap and the neglected terms matter. It gives a length scale, not a computed crossing. It does suggest how a bond can have ionic character near equilibrium and still separate into radicals in its lowest state.

In a solvent, each species X gains a solvation energy S(X), negative when the solvent stabilises it. Adding these to the four product energies gives

D_het − D_hom = IE − EA + S(M⁺) + S(L⁻) − S(M•) − S(L•)

The solvation energy of ML cancels, just as its gas-phase energy did. If the ions are stabilised more than the radicals by an amount larger than IE − EA, the order of the two processes is reversed. The gas-phase difference alone therefore does not decide how a precursor breaks up in solution.

**The opposite charge pattern**

The pair could also go to the metal, giving M⁻ + L⁺. Exchanging the roles of M and L in either derivation gives

D′_het = D_hom + IE(L) − EA(M)

Subtracting the original result, with its labels written out, gives

D′_het − D_het
= IE(L) − EA(M) − IE(M) + EA(L)
= [IE(L) + EA(L)] − [IE(M) + EA(M)]

The pattern M⁺ + L⁻ is the cheaper one when the sum IE + EA is larger for the ligand than for the metal fragment. Half of this sum is the Mulliken electronegativity, here in adiabatic form.

**Vertical ionisation energies**

A vertical ionisation energy leaves the cation at the geometry of the radical:

IE_vert = E(M⁺ at the M• geometry) − E(M•)

Adding and subtracting E(M⁺) gives

IE_vert = IE + λ_M

λ_M = E(M⁺ at the M• geometry) − E(M⁺)

Since the cation relaxes downhill from the radical's geometry to the minimum that defines E(M⁺), λ_M cannot be negative. For a polyatomic ligand, let EA_vert be the energy released when the anion is kept at the radical's geometry, and let λ_L be the further energy released when the anion relaxes. Then EA = EA_vert + λ_L, and

D_het = D_hom + IE_vert − λ_M − EA_vert − λ_L

Vertical values used without these corrections make D_het too large by λ_M + λ_L. A single atom has no geometry to relax, so λ_L = 0 for hydrogen.

For AlH₂ the correction is large, because the radical is bent and the cation linear. At the bent geometry the CCSD(T) energy of the cation is −242.819957 hartree, so

λ_M = −242.819957 + 242.850642 = 0.030685 hartree = 0.835 eV

The vertical ionisation energy is 7.80 eV instead of 6.96 eV. Put into the cycle uncorrected, it would give D_het = 10.77 eV instead of 9.94 eV.

Mechanically, λ_M is the work done by the forces on the nuclei as the cation straightens. In Hartree–Fock/cc-pVDZ, integrating these forces along a straight path between the two geometries, by six-point Gauss–Legendre quadrature, gives 0.9588 eV. The difference of the end-point energies at that level is also 0.9588 eV.

**What a closed cycle does not show**

The Hartree–Fock and CCSD(T) values in the aug-cc-pVDZ basis, in eV, are:

D_hom: 2.899 and 3.647
IE: 6.712 and 6.962
EA: −0.342 and 0.672
D_het: 9.952 and 9.938

Both sets obey the cycle within rounding, although Hartree–Fock theory places H⁻ above H•. Closure follows from using one energy for each species, whether or not that energy is accurate.

The two values of D_het nearly agree even though the other three quantities do not. Going from Hartree–Fock to CCSD(T) raises D_hom by 0.75 eV, IE by 0.25 eV and EA by 1.01 eV. In the cycle these changes nearly cancel:

0.75 + 0.25 − 1.01 = −0.01 eV

The cycle does not require this cancellation, so it cannot be assumed for other bonds. Nor does it show that the Hartree–Fock values of D_hom, IE and EA are accurate one by one.

A negative EA also changes the meaning of D_het. E(L⁻) then belongs to an anion made to keep its extra electron, here the closed-shell Hartree–Fock state of H⁻, and not to the lowest state. The products M⁺ + L• + e⁻ cost D_hom + IE, which is then less than D_het. The ion pair is no longer the lowest set of products containing M⁺, and an isolated L⁻ can lower its energy by losing its electron. The formula still holds with this energy for L⁻, but D_het is no longer the threshold for forming M⁺.

**What each derivation assumes**

Both derivations need a definite energy for each of the five species and the same state and geometry for a species wherever it appears. Beyond that they differ.

The first assumes that energy is a state function and that the free electron is treated alike in ionisation and attachment. It needs no knowledge of how the fragments interact. This makes it suitable for combining values from different sources, provided that they refer to the same states, geometries and temperature, and treat zero-point vibration in the same way.

The second needs no free electron, and IE and EA enter it together, as the cost of one transfer. In exchange, it assumes that the energies of the fragments become additive as they move far apart. Coulomb's law gives the leading distance dependence of the second and third legs, but their sum does not depend on it. An approximate method must respect this additivity, or its separated system will not reach the sum of its own fragment energies. The second derivation also supplies the correction C/R needed when a heterolytic energy is taken from a calculation at finite separation.
